# Ce $3d$ peak areas and $4f$ occupations in a model of CeO$_2$: a numerical check

```python
# Core-level photoemission of a Ce 4f / ligand cluster (energies in eV, hbar = 1).
# H_g = D n + U n(n-1)/2 + V sum_m (f+_m p_m + h.c.),  H_f = H_g - Q n,  n = 4f number,
# N flavours m, N electrons.  |g> = sum c_n |f^n L^n>, occupations w_n = c_n^2.
# Sudden peaks: om_j = E_j - E_g, I_j = <j|g>^2, |j> = sum a_jn |n>; low/mid/top = rising om.
# Under test: ladder couplings t_n = V sqrt((n+1)(N-n)); I_j differ from w_n;
# I_low > w_2 for Q > 0; with final hybridisation scaled by lam, dI_top = -2 t0 c0 c1/(Q-D),
# dI_low = 2 t1 c1 c2/(Q-D-U); moments M1 = -Q<n>, M2 = Q^2<n^2>,
# M3 = -Q^3<n^3> - Q^2<H_hyb>/2.
import numpy as np
from itertools import combinations
from scipy.linalg import expm
from scipy.integrate import simpson
from scipy.constants import physical_constants

HARTREE = physical_constants['Hartree energy in eV'][0]
N, D, V, U, Q, GAM = 14, 2.0, 0.7, 10.0, 13.0, 0.7

def ladder(N, D, V, U, nmax):
    n = np.arange(nmax + 1)
    t = V * np.sqrt((n[:-1] + 1.0) * (N - n[:-1]))
    return np.diag(n * D + U * n * (n - 1) / 2) - np.diag(t, 1) - np.diag(t, -1)

def solve(N, D, V, U, Q, nmax=2, lam=1.0):
    e, v = np.linalg.eigh(ladder(N, D, V, U, nmax))
    c = v[:, 0] * np.sign(v[0, 0])
    E, a = np.linalg.eigh(ladder(N, D - Q, lam * V, U, nmax))
    return e[0], c, E - e[0], (a.T @ c) ** 2, a

def determinants(N, D, V, U, Q, nmax, all_sectors):
    # modes: f_m = bit m, p_m = bit N+m; explicit fermion signs
    fmask = (1 << N) - 1
    pop = lambda x: bin(x).count('1')
    if all_sectors:
        basis = [sum(1 << k for k in s) for s in combinations(range(2 * N), N)]
        basis = [b for b in basis if pop(b & fmask) <= nmax]
    else:
        basis = []
        for k in range(nmax + 1):
            for s in combinations(range(N), k):
                f = sum(1 << m for m in s)
                basis.append(f | ((fmask ^ f) << N))
    index = {b: i for i, b in enumerate(basis)}
    nf = np.array([pop(b & fmask) for b in basis], float)
    H = np.diag(D * nf + U * nf * (nf - 1) / 2)
    for b, i in index.items():
        for m in range(N):
            if (b >> (N + m)) & 1 and not (b >> m) & 1:
                b1 = b ^ (1 << (N + m))
                sign = (-1) ** (pop(b & ((1 << (N + m)) - 1)) + pop(b1 & ((1 << m) - 1)))
                k = index.get(b1 | (1 << m))
                if k is not None:
                    H[k, i] += V * sign
                    H[i, k] += V * sign
    e, v = np.linalg.eigh(H)
    E, a = np.linalg.eigh(H - Q * np.diag(nf))
    g = v[:, 0]
    w = np.array([np.sum(g[nf == k] ** 2) for k in range(nmax + 1)])
    return e[0], w, E - e[0], (a.T @ g) ** 2

# ladder against determinant diagonalisation
for (n_, nm, alls) in [(14, 2, False), (14, 3, False), (6, 6, False), (4, 2, True), (4, 4, True)]:
    eg, c_, om_, I_, _ = solve(n_, D, V, U, Q, nm)
    eg2, w2, om2, I2 = determinants(n_, D, V, U, Q, nm, alls)
    grouped = np.array([I2[abs(om2 - o) < 1e-8].sum() for o in om_])
    assert abs(eg - eg2) < 1e-10 and np.allclose(c_ ** 2, w2, atol=1e-10)
    assert np.allclose(grouped, I_, atol=1e-9) and abs(grouped.sum() - 1) < 1e-9

Eg, c, om, I, a = solve(N, D, V, U, Q)
w = c ** 2
n = np.arange(3.0)
nf = w @ n
Hg, Hf = ladder(N, D, V, U, 2), ladder(N, D - Q, V, U, 2)
t0, t1 = -Hg[0, 1], -Hg[1, 2]

# spectrum by imaginary-time projection, real-time propagation and quadrature
g = expm(-20 * Hg) @ np.array([1.0, 0, 0])
g /= np.linalg.norm(g)
e_ray = g @ Hg @ g
dt, steps = 0.002, 20001
step = expm(-1j * dt * (Hf - e_ray * np.eye(3)))
psi, G = g.astype(complex), np.empty(steps, complex)
for k in range(steps):
    G[k] = g @ psi
    psi = step @ psi
tt = dt * np.arange(steps)
for x in np.linspace(-16, 6, 23):
    num = simpson((G * np.exp((1j * x - GAM) * tt)).real, x=tt) / np.pi
    assert abs(num - np.sum(I * GAM / np.pi / ((x - om) ** 2 + GAM ** 2))) < 1e-6

# mixing part = average over relative signs of c; interference = cross terms
signs = [np.array([1, s1, s2]) for s1 in (1, -1) for s2 in (1, -1)]
mix = (a.T ** 2) @ w
assert np.allclose(np.mean([(a.T @ (s * c)) ** 2 for s in signs], axis=0), mix, atol=1e-12)
inter = np.array([2 * sum(a[p, j] * a[q, j] * c[p] * c[q] for p, q in combinations(range(3), 2))
                  for j in range(3)])
assert np.allclose(mix + inter, I, atol=1e-12) and abs(inter.sum()) < 1e-12

# two-configuration closed form; finite U = 1e7 leaves an error of order t1^2/U
thg, thf = 0.5 * np.arctan2(2 * t0, D), 0.5 * np.arctan2(2 * t0, D - Q)
_, cu, _, Iu, _ = solve(N, D, V, 1e7, Q)
assert abs(Iu[0] - np.cos(thf - thg) ** 2) < 1e-5 and abs(cu[1] ** 2 - np.sin(thg) ** 2) < 1e-5
assert Iu[0] > cu[1] ** 2

# inequality on random parameters, and its failure for repulsive Q
rng = np.random.default_rng(1)
ntry, fails_neg, margin = 3000, 0, 1.0
for _ in range(ntry):
    d, v, u, q = rng.uniform(-8, 8), rng.uniform(0.1, 1.5), rng.uniform(0, 15), rng.uniform(0.2, 20)
    _, cr, omr, Ir, ar = solve(N, d, v, u, q)
    al = ar[:, 0] * np.sign(ar[0, 0])
    assert (cr > 0).all() and (al > 0).all()
    r = al / cr
    part = np.cumsum((-omr[0] - q * n) * al * cr)
    tr = v * np.sqrt([N, 2.0 * (N - 1)])
    assert np.allclose(tr * cr[:-1] * cr[1:] * np.diff(r), part[:2], atol=1e-10)
    assert abs(part[2]) < 1e-10 and r[0] < r[1] < r[2] and Ir[0] > cr[2] ** 2
    margin = min(margin, Ir[0] - cr[2] ** 2)
    _, cn, _, In, _ = solve(N, d, v, u, -q)
    fails_neg += In[0] < cn[2] ** 2
assert fails_neg > 0

# first-order transfer: finite difference in lam, and the large-Q limit
def first_order(q):
    top, low = -2 * t0 * c[0] * c[1] / (q - D), 2 * t1 * c[1] * c[2] / (q - D - U)
    return np.array([low, -low - top, top])
h = 1e-4
slope = (solve(N, D, V, U, Q, 2, h)[3] - solve(N, D, V, U, Q, 2, -h)[3]) / (2 * h)
assert np.allclose(slope, first_order(Q), rtol=1e-5)
dev = solve(N, D, V, U, 5000.0)[3] - w[::-1]
assert np.allclose(dev, first_order(5000.0), rtol=1e-2)   # next order is ~ t/Q

# moments
M = [np.sum(I * om ** k) for k in (1, 2, 3)]
hyb = -2 * (t0 * c[0] * c[1] + t1 * c[1] * c[2])
nf_fd = (solve(N, D + h, V, U, Q)[0] - solve(N, D - h, V, U, Q)[0]) / (2 * h)
assert abs(-M[0] / Q - nf_fd) < 1e-7 and abs(M[0] + Q * nf) < 1e-10
assert abs(M[1] - Q ** 2 * (w @ n ** 2)) < 1e-9
assert abs(M[2] + Q ** 3 * (w @ n ** 3) + Q ** 2 * hyb / 2) < 1e-8
m1, m2 = -M[0] / Q, M[1] / Q ** 2
wm = np.array([1 - (2 * m1 - m2) - (m2 - m1) / 2, 2 * m1 - m2, (m2 - m1) / 2])
assert np.allclose(wm, w, atol=1e-10)
assert I[2] < w[0] - 0.1 and I[0] > w[2] + 0.1

# full ladder
EgF, cF, omF, IF, aF = solve(N, D, V, U, Q, N)
wF = cF ** 2
j0 = np.argmax(aF[0] ** 2)
assert IF[j0] < wF[0] - 0.1 and IF[0] > wF[2] + 0.1
assert abs(IF @ omF + Q * (wF @ np.arange(N + 1))) < 1e-9

f = lambda x, p=4: ' '.join(f'{y:.{p}f}' for y in x)
print(f'inputs: N={N}, D={D}, V={V}, U={U}, Q={Q}, Gamma={GAM} eV')
print(f't0 = {t0:.4f} eV, t1 = {t1:.4f} eV')
print('initial diagonal f0 f1 f2 (eV):', f(np.diag(Hg), 1))
print('final diagonal f0 f1 f2 (eV):', f(np.diag(Hf), 1))
print(f'E_g = {Eg:.4f} eV; amplitudes c0 c1 c2:', f(c))
print('occupations w0 w1 w2:', f(w), f'; n_f = {nf:.4f}')
print('final energies low mid top (eV):', f(om + Eg))
print('peak positions low mid top (eV):', f(om))
for j, name in enumerate(('low', 'mid', 'top')):
    aj = a[:, j] * np.sign(a[0, j])
    print(f'{name}: amplitudes a0 a1 a2:', f(aj), '; content:', f(aj ** 2))
print('peak weights I low mid top:', f(I))
print('  mixing part:', f(mix))
print('  interference part:', f(inter))
for name, s in (('mid-low', om[1] - om[0]), ('top-low', om[2] - om[0])):
    print(f'splitting {name}: {s:.4f} eV = {s / HARTREE:.4f} hartree')
print(f'naive n_f = I_mid + 2 I_low = {I[1] + 2 * I[0]:.4f}; 1 - I_top = {1 - I[2]:.4f}')
print(f'true 1 - w0 = {1 - w[0]:.4f}; I_low/w2 = {I[0] / w[2]:.2f}; I_top/w0 = {I[2] / w[0]:.4f}')
print('ratios r0 r1 r2:', f(np.abs(a[:, 0]) / c))
print(f'two-level: theta_g = {thg:.4f}, theta_f = {thf:.4f} rad')
print(f'two-level: w1 = {np.sin(thg) ** 2:.4f}, I_low = {np.cos(thf - thg) ** 2:.4f}')
print('slopes dI/dlam low mid top:', f(first_order(Q)))
print(f'first-order I_top = {w[0] + first_order(Q)[2]:.4f}')
for lam in (0.0, 0.05, 0.25, 0.5, 1.0):
    print(f'lam = {lam:.2f}: I low mid top:', f(solve(N, D, V, U, Q, 2, lam)[3]))
for q in (11.0, 13.0, 15.0, 30.0, 100.0):
    print(f'Q = {q:.0f} eV, same ground state: I low mid top:', f(solve(N, D, V, U, q)[3]))
print(f'M1 = {M[0]:.4f} eV, M2 = {M[1]:.4f} eV^2, M3 = {M[2]:.3f} eV^3')
print(f'<n^2> = {w @ n ** 2:.4f}, <n^3> = {w @ n ** 3:.4f}, <H_hyb> = {hyb:.4f} eV')
print(f'M3 parts: {-Q ** 3 * (w @ n ** 3):.3f} and {-Q ** 2 * hyb / 2:.3f} eV^3')
print(f'variance = {M[1] - M[0] ** 2:.4f} eV^2; w from moments:', f(wm))
print(f'random scan: {ntry} cases, min(I_low - w2) = {margin:.2e}, failures for Q<0: {fails_neg}')
print(f'final diagonal f3, f4 (eV): {3 * (D - Q) + 3 * U:.1f} {4 * (D - Q) + 6 * U:.1f}; t2 = {V * np.sqrt(3 * (N - 2)):.4f} eV')
print(f'full ladder: E_g = {EgF:.4f} eV, w0..w3:', f(wF[:4]), f'; n_f = {wF @ np.arange(N + 1):.4f}')
for j in range(4):
    print(f'full ladder peak {omF[j]:.4f} eV: I = {IF[j]:.4f}; content f0..f3:', f(aF[:4, j] ** 2, 3))
print(f'full ladder: weight in higher peaks = {IF[4:].sum():.2e}')
print('checks complete')
```

Running it gives:

```
inputs: N=14, D=2.0, V=0.7, U=10.0, Q=13.0, Gamma=0.7 eV
t0 = 2.6192 eV, t1 = 3.5693 eV
initial diagonal f0 f1 f2 (eV): 0.0 2.0 14.0
final diagonal f0 f1 f2 (eV): -0.0 -11.0 -12.0
E_g = -2.0839 eV; amplitudes c0 c1 c2: 0.7752 0.6168 0.1369
occupations w0 w1 w2: 0.6009 0.3804 0.0187 ; n_f = 0.4179
final energies low mid top (eV): -15.3041 -8.3408 0.6449
peak positions low mid top (eV): -13.2201 -6.2569 2.7288
low: amplitudes a0 a1 a2: 0.1155 0.6748 0.7289 ; content: 0.0133 0.4553 0.5313
mid: amplitudes a0 a1 a2: 0.2193 0.6984 -0.6813 ; content: 0.0481 0.4878 0.4641
top: amplitudes a0 a1 a2: 0.9688 -0.2385 0.0673 ; content: 0.9386 0.0569 0.0045
peak weights I low mid top: 0.3666 0.2576 0.3759
  mixing part: 0.1912 0.2231 0.5857
  interference part: 0.1754 0.0344 -0.2098
splitting mid-low: 6.9633 eV = 0.2559 hartree
splitting top-low: 15.9490 eV = 0.5861 hartree
naive n_f = I_mid + 2 I_low = 0.9907; 1 - I_top = 0.6241
true 1 - w0 = 0.3991; I_low/w2 = 19.57; I_top/w0 = 0.6255
ratios r0 r1 r2: 0.1490 1.0941 5.3258
two-level: theta_g = 0.6030, theta_f = 1.3486 rad
two-level: w1 = 0.3217, I_low = 0.5398
slopes dI/dlam low mid top: 0.6026 -0.3749 -0.2277
first-order I_top = 0.3732
lam = 0.00: I low mid top: 0.0187 0.3804 0.6009
lam = 0.05: I low mid top: 0.0584 0.3521 0.5895
lam = 0.25: I low mid top: 0.2060 0.2499 0.5441
lam = 0.50: I low mid top: 0.2855 0.2269 0.4876
lam = 1.00: I low mid top: 0.3666 0.2576 0.3759
Q = 11 eV, same ground state: I low mid top: 0.4680 0.2092 0.3228
Q = 13 eV, same ground state: I low mid top: 0.3666 0.2576 0.3759
Q = 15 eV, same ground state: I low mid top: 0.2768 0.3126 0.4105
Q = 30 eV, same ground state: I low mid top: 0.0672 0.4212 0.5116
Q = 100 eV, same ground state: I low mid top: 0.0263 0.3984 0.5753
M1 = -5.4321 eV, M2 = 76.9498 eV^2, M3 = -902.436 eV^3
<n^2> = 0.4553, <n^3> = 0.5303, <H_hyb> = -3.1070 eV
M3 parts: -1164.976 and 262.540 eV^3
variance = 47.4416 eV^2; w from moments: 0.6009 0.3804 0.0187
random scan: 3000 cases, min(I_low - w2) = 6.18e-05, failures for Q<0: 339
final diagonal f3, f4 (eV): -3.0 16.0; t2 = 4.2000 eV
full ladder: E_g = -2.0930 eV, w0..w3: 0.5980 0.3818 0.0199 0.0002 ; n_f = 0.4224
full ladder peak -14.0340 eV: I = 0.2960; content f0..f3: 0.009 0.337 0.586 0.067
full ladder peak -7.3827 eV: I = 0.3175; content f0..f3: 0.045 0.587 0.233 0.130
full ladder peak -0.1065 eV: I = 0.0213; content f0..f3: 0.022 0.015 0.171 0.740
full ladder peak 2.7599 eV: I = 0.3652; content f0..f3: 0.924 0.060 0.009 0.006
full ladder: weight in higher peaks = 1.81e-10
checks complete
```
